**Complex-scaled width of a two-dimensional exciton in an in-plane field**

The program computes the resonance energy E = E_R − iΓ/2 of a two-dimensional hydrogenic exciton, where Γ is the full ionisation width. Lengths are scaled by a = 4πε₀εħ²/(μe²), energies by E_h = ħ²/(μa²), and the field by f = eFa/E_h; θ is the rotation angle and N the number of basis functions per parabolic coordinate. It asserts that the energy is stationary over five angles to within 10⁻⁷ E_h, that it converges with N, and that it agrees with an outgoing-wave solution on the real axis. Further assertions compare the width with the decay of the survival probability (within 10 per cent), and the weak-field shift and width with their derived limits. For rough GaAs parameters at 2.5 kV/cm, the output gives Γ = 0.0205 meV and a lifetime of 32.1 ps in the ideal two-dimensional model. A 5 nm well with infinite barriers gives 0.31 meV, about 15 times more, so the ideal value is a benchmark and not a device prediction. Angles outside the useful range are also shown, for N = 40 only. At 0.05 rad the width comes out 3 per cent too large, but it is not converged, and the size and sign of the error change with N. At 1.20 rad the iteration does not return the eigenvalue nearest its starting value, and the negative width it prints has no physical meaning.

## Program and output

```python
"""
Field-ionisation width of a two-dimensional hydrogenic exciton.

Result under test: the level of
    H = -hbar^2 Laplacian/(2 mu) - e^2/(4 pi eps0 eps r) + e F x
becomes a resonance E = E_R - i Gamma/2, found as an eigenvalue of the
Hamiltonian rotated by r -> r exp(i theta), stationary in theta and basis size.
Scaled units: length a = 4 pi eps0 eps hbar^2/(mu e^2),
energy Eh = hbar^2/(mu a^2), field f = e F a/Eh.
Parabolic coordinates: x = (u^2-v^2)/2, y = u v, r = (u^2+v^2)/2.
Basis: n_u even oscillator functions of u times n_v of v, frequency OMEGA.
"""
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, lu_factor, lu_solve
from scipy.sparse.linalg import splu

OMEGA = 2.0
THETA = 0.55
N_MAIN = 40


def oscillator_matrices(count):
    """Kinetic energy, q^2 and q^4 between even oscillator functions."""
    size = 2 * count + 6          # margin keeps products of q exact
    ladder = np.sqrt(np.arange(1, size) / (2 * OMEGA))
    q = np.diag(ladder, 1) + np.diag(ladder, -1)
    q2 = q @ q
    q4 = q2 @ q2
    kinetic = np.diag(OMEGA * (np.arange(size) + 0.5)) - 0.5 * OMEGA**2 * q2
    even = np.arange(0, 2 * count, 2)
    pick = np.ix_(even, even)
    return [sparse.csc_matrix(m[pick]) for m in (kinetic, q2, q4)]


@lru_cache(maxsize=None)
def plane_matrices(n_u, n_v):
    """Sparse kinetic, weight u^2+v^2 and field u^4-v^4 matrices."""
    tu, u2, u4 = oscillator_matrices(n_u)
    tv, v2, v4 = oscillator_matrices(n_v)
    one_u = sparse.identity(n_u, format='csc')
    one_v = sparse.identity(n_v, format='csc')

    def combine(part_u, part_v, sign):
        return (sparse.kron(part_u, one_v, format='csc')
                + sign * sparse.kron(one_u, part_v, format='csc')).tocsc()
    return combine(tu, tv, 1), combine(u2, v2, 1), combine(u4, v4, -1)


def make_solver(matrix):
    """Factorise once, sparse or dense, and return a solve function."""
    if sparse.issparse(matrix):
        return splu(matrix.tocsc()).solve
    factors = lu_factor(matrix)
    return lambda rhs: lu_solve(factors, rhs)


def resonance(f, theta=THETA, n=N_MAIN, guess=None, attraction=None,
              n_v=None):
    """Return complex energy and dE/dtheta (the latter for pure Coulomb)."""
    kinetic, weight, field = plane_matrices(n, n_v or n)
    size = weight.shape[0]
    if attraction is None:
        attraction = -2.0 * sparse.identity(size, format='csc')
    else:
        kinetic, weight, field = (m.toarray()
                                  for m in (kinetic, weight, field))
    if guess is None:
        guess = -2.0 - 21.0 * f**2 / 256.0
    a_mat = (np.exp(-1j * theta) * kinetic + attraction
             + np.exp(2j * theta) * 0.5 * f * field)
    b_mat = np.exp(1j * theta) * weight
    vec = np.zeros(size, complex)
    vec[0] = 1.0
    shift = guess
    for _ in range(2):
        solve = make_solver(a_mat - shift * b_mat)
        for _ in range(5):
            vec = solve(b_mat @ vec)
            vec = vec / np.linalg.norm(vec)
        norm = vec @ (b_mat @ vec)
        energy = (vec @ (a_mat @ vec)) / norm
        shift = energy + 1e-7     # avoids an exactly singular matrix
    da = (-1j * np.exp(-1j * theta) * kinetic
          + 1j * np.exp(2j * theta) * f * field)
    slope = (vec @ (da @ vec) - 1j * energy * norm) / norm
    return energy, slope


def width(energy):
    return -2.0 * energy.imag


# ---------- real-axis outgoing-wave solution, without rotation ----------
def boundary_mismatch(energy, z, f, radius, is_open, terms):
    """Unwanted wave at radius in the even solution of one factor."""
    sign = 1 if is_open else -1
    older, old, term = mp.mpf(0), mp.mpf(0), mp.mpf(1)
    value, slope = mp.mpf(1), mp.mpf(0)
    r2 = mp.mpf(radius)**2
    c0, c1, c2 = -2 * z * r2, -2 * energy * r2**2, -sign * f * r2**3
    for k in range(terms):
        new = (c0 * term + c1 * old + c2 * older) / ((2*k + 2) * (2*k + 1))
        older, old, term = old, term, new
        value += term
        slope += (2*k + 2) * term / radius
    k_squared = 2 * z + 2 * energy * r2 + sign * f * r2**2
    wave = mp.sqrt(k_squared)
    if not is_open and mp.im(wave) < 0:
        wave = -wave
    dk_squared = 4 * energy * radius + 4 * sign * f * radius**3
    return slope - (1j * wave - dk_squared / (4 * k_squared)) * value


def outgoing_energy(f):
    """Newton search for energy and separation constant."""
    mp.mp.dps = 100
    f = mp.mpf(f)
    unknown = mp.matrix([mp.mpc(-2 - 21 * f**2 / 256),
                         mp.mpc(1 + 3 * f / 32)])

    def mismatch(e, z):
        return mp.matrix([boundary_mismatch(e, z, f, 5, False, 350),
                          boundary_mismatch(e, 2 - z, f, 8, True, 750)])
    h = mp.mpf(10)**(-15)
    for _ in range(7):
        e, z = unknown[0], unknown[1]
        base = mismatch(e, z)
        col_e = (mismatch(e + h, z) - base) / h
        col_z = (mismatch(e, z + h) - base) / h
        det = col_e[0] * col_z[1] - col_z[0] * col_e[1]
        step_e = (base[0] * col_z[1] - col_z[0] * base[1]) / det
        step_z = (col_e[0] * base[1] - base[0] * col_e[1]) / det
        unknown = mp.matrix([e - step_e, z - step_z])
    assert abs(step_e) < 1e-10 and abs(step_z) < 1e-10
    return complex(unknown[0])


# ---------- survival probability from the Hermitian Hamiltonian ----------
def survival_rate(f):
    kinetic, weight, field = (m.toarray() for m in plane_matrices(12, 80))
    h_mat = kinetic - 2.0 * np.eye(len(weight)) + 0.5 * f * field
    levels, states = eigh(h_mat, weight)
    start = np.zeros(len(weight))
    start[0] = 1.0 / np.sqrt(weight[0, 0])   # exact field-free ground state
    share = (states.T @ (weight @ start))**2
    times = np.linspace(3.0, 7.0, 81)
    amplitude = np.exp(-1j * np.outer(times, levels)) @ share
    return -np.polyfit(times, np.log(np.abs(amplitude)**2), 1)[0]


# ---------- Coulomb attraction averaged over a well of finite width ----------
nodes, node_weights = np.polynomial.legendre.leggauss(40)
nodes, node_weights = 0.5 * (nodes + 1), 0.5 * node_weights
separation = nodes**2                       # |z_e-z_h| over well width
sep_weight = 2 * nodes * node_weights
pair_density = np.array([
    2 * (1 - s) * np.sum(node_weights * 4
                         * np.sin(np.pi * (1 - s) * nodes)**2
                         * np.sin(np.pi * ((1 - s) * nodes + s))**2)
    for s in separation])
assert abs(np.sum(sep_weight * pair_density) - 1) < 1e-9


def well_potential(r, thickness):
    total = np.zeros_like(r)
    for s, w, p in zip(separation, sep_weight, pair_density):
        total = total - w * p / np.sqrt(r**2 + (s * thickness)**2)
    return total


def well_attraction(theta, thickness, n):
    """Matrix of exp(i theta)(u^2+v^2)V(r exp(i theta)) by quadrature."""
    x, w = np.polynomial.hermite.hermgauss(220)
    table = np.zeros((2 * n, len(x)))
    table[0] = np.pi**-0.25
    table[1] = np.sqrt(2.0) * x * table[0]
    for k in range(1, 2 * n - 1):
        table[k + 1] = (np.sqrt(2 / (k + 1)) * x * table[k]
                        - np.sqrt(k / (k + 1)) * table[k - 1])
    even = table[0::2]
    pairs = (even[:, None, :] * even[None, :, :] * w).reshape(n**2, -1)
    r = (x[:, None]**2 + x[None, :]**2) / (2 * OMEGA)
    phase = np.exp(1j * theta)
    kernel = phase * 2 * r * well_potential(phase * r, thickness)
    full = (pairs @ kernel @ pairs.T).reshape(n, n, n, n)
    return full.transpose(0, 2, 1, 3).reshape(n * n, n * n)


def radial_ground_energy(thickness):
    """Independent field-free level by radial finite differences."""
    h, points = 0.004, 3000
    r = (np.arange(points) + 0.5) * h
    diagonal = 1 / h**2 + well_potential(r, thickness)
    edge = np.arange(1, points) * h
    off = -0.5 * edge / (h**2 * np.sqrt(r[:-1] * r[1:]))
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


# ---------- SI parameters of the example (rough GaAs values) ----------
e, hbar, m0 = const.e, const.hbar, const.m_e
mass_e, mass_h, eps_static, eps_high = 0.067, 0.11, 12.9, 10.9
mu = m0 * mass_e * mass_h / (mass_e + mass_h)
field_si = 2.5e5                            # V/m
well_nm, temperature = 5.0, 10.0
gap_eV, breakdown_si, phonon_ueV_per_K = 1.5, 4e7, 5.0


def scales(reduced_mass, eps):
    a = 4 * np.pi * const.epsilon_0 * eps * hbar**2 / (reduced_mass * e**2)
    return a, hbar**2 / (reduced_mass * a**2)


a_si, eh_si = scales(mu, eps_static)
mev = eh_si / e * 1e3
f_example = e * field_si * a_si / eh_si

# SI energy of exp(-2r/a) from its defining integrals
norm_si = quad(lambda r: r * np.exp(-4*r/a_si), 0, 15*a_si, epsabs=0)[0]
kin_si = hbar**2 / (2*mu) * quad(
    lambda r: r * (2/a_si)**2 * np.exp(-4*r/a_si), 0, 15*a_si, epsabs=0)[0]
pot_si = -e**2 / (4*np.pi*const.epsilon_0*eps_static) * quad(
    lambda r: np.exp(-4*r/a_si), 0, 15*a_si, epsabs=0)[0]
assert abs((kin_si + pot_si) / norm_si / eh_si + 2) < 1e-7
assert abs(resonance(0.0)[0] + 2) < 1e-9

# ---------- stationarity in angle and basis ----------
main_energy, main_slope = resonance(f_example)
angles = [0.40, 0.475, 0.55, 0.625, 0.70]
scan = {n: np.array([resonance(f_example, t, n)[0] for t in angles])
        for n in (12, 20, N_MAIN)}
spread = {n: np.max(np.abs(val - val[2])) for n, val in scan.items()}
assert spread[12] > spread[20] > spread[N_MAIN]
assert spread[N_MAIN] < 1e-7
outside = {t: resonance(f_example, t)[0] for t in (0.05, 1.20)}
for value in outside.values():
    assert abs(value - main_energy) > 10 * spread[N_MAIN]
basis_scan = {n: resonance(f_example, THETA, n)
              for n in (6, 10, 16, 24, 32, N_MAIN)}
assert abs(basis_scan[N_MAIN][0] - basis_scan[32][0]) < 1e-7
basis_error = {n_u: abs(resonance(f_example, angles[-1], n_u, n_v=28)[0]
                        - main_energy) for n_u in (14, 28)}
step = 1e-4
difference = (resonance(f_example, THETA + step, 5)[0]
              - resonance(f_example, THETA - step, 5)[0]) / (2 * step)
formula_slope = resonance(f_example, THETA, 5)[1]
assert abs(difference - formula_slope) < 1e-3 * abs(formula_slope) + 1e-8

# ---------- independent roads and limits ----------
real_axis = outgoing_energy(f_example)
assert abs(real_axis - main_energy) < 1e-6
assert abs(width(real_axis) / width(main_energy) - 1) < 1e-4
strong_f = 1.2
strong_width = width(resonance(strong_f)[0])
rate = survival_rate(strong_f)
# 10 per cent allows for the finite basis and any switch-on transient
assert abs(rate / strong_width - 1) < 0.10
weak_f = 0.05
stark_coefficient = (resonance(weak_f)[0].real + 2) / weak_f**2
assert abs(stark_coefficient / (-21 / 256) - 1) < 3e-3


def weak_width(f):
    return 32 * np.sqrt(2 / (np.pi * f)) * np.exp(-16 / (3 * f))


low_fields = np.array([0.3, 0.4, 0.5, 0.6])
log_ratio = [np.log(width(resonance(f)[0]) / weak_width(f))
             for f in low_fields]
limit_log = np.polyfit(low_fields, log_ratio, 3)[-1]
# cubic extrapolation of an asymptotic series: a few per cent at f = 0
assert abs(limit_log) < 0.05

# ---------- neglected effects ----------
thickness = well_nm * 1e-9 / a_si
well_zero = radial_ground_energy(thickness)
well_results = []
for angle in (0.50, 0.60):
    matrix = well_attraction(angle, thickness, 24)
    current = well_zero
    for k, f in enumerate(np.linspace(0, f_example, 6)):
        current = resonance(f, angle, 24, current, matrix)[0]
        if k == 0:
            assert abs(current - well_zero) < 2e-3
    well_results.append(current)
assert abs(width(well_results[0]) / width(well_results[1]) - 1) < 0.03


def width_mev(reduced_mass, eps, field):
    a, eh = scales(reduced_mass, eps)
    return width(resonance(e * field * a / eh)[0]) * eh / e * 1e3


light, heavy = (width_mev(c * mu, eps_static, field_si) for c in (0.9, 1.1))
high_screen = width_mev(mu, eps_high, field_si)
band_mass = 2 * mu
barrier = quad(lambda y: np.sqrt(y * (1 - y)), 0, 1)[0]
zener = (2 * np.sqrt(2 * band_mass) * (gap_eV * e)**1.5 * barrier
         / (hbar * e * field_si))

# ---------- output ----------
gamma_mev = width(main_energy) * mev
print(f"electron, hole mass (rough): {mass_e}, {mass_h} m0")
print(f"reduced mass: {mu/m0:.5f} m0; permittivity: {eps_static}")
print(f"length a: {a_si*1e9:.3f} nm; energy Eh: {mev:.4f} meV")
print(f"field unit Eh/(e a): {eh_si/(e*a_si)/1e5:.4f} kV/cm")
print(f"field: {field_si/1e5:.2f} kV/cm; scaled f: {f_example:.5f}")
print(f"ideal 2D binding at zero field: {2*mev:.3f} meV")
print(f"resonance E_R: {main_energy.real:.8f} Eh")
print(f"width Gamma: {width(main_energy):.8f} Eh")
print(f"Stark shift: {(main_energy.real+2)*mev:.4f} meV")
print(f"width: {gamma_mev:.5f} meV")
print(f"lifetime hbar/Gamma: {hbar/(gamma_mev*1e-3*e)*1e12:.3f} ps")
print(f"angle scan, N={N_MAIN}, theta in rad, energies in Eh:")
for t, val in zip(angles, scan[N_MAIN]):
    print(f" theta {t:.3f}: E_R {val.real:.9f}, Gamma {width(val):.9f}")
for t, val in outside.items():
    print(f" theta {t:.3f}: E_R {val.real:.6f}, Gamma {width(val):.6f}")
for n in spread:
    print(f"spread over plateau angles, N={n}: {spread[n]:.1e} Eh")
for n_u, err in basis_error.items():
    print(f"error at theta={angles[-1]:.2f}, {n_u} u by 28 v functions: "
          f"{err:.1e} Eh")
print(f"basis scan at theta={THETA} rad, energies in Eh:")
for n, (val, slope) in basis_scan.items():
    print(f" N={n}, size {n*n}: E_R {val.real:.8f}, "
          f"Gamma {width(val):.8f}, |dE/dtheta| {abs(slope):.1e}")
print(f"real-axis E_R: {real_axis.real:.8f} Eh")
print(f"real-axis Gamma: {width(real_axis):.8f} Eh")
print(f"f={strong_f}: Gamma {strong_width:.5f} Eh, "
      f"survival rate {rate:.5f} Eh/hbar")
print(f"Stark coefficient: {stark_coefficient:.6f}; "
      f"-21/256 = {-21/256:.6f} (scaled)")
print(f"weak-field width ratio extrapolated to f=0: {np.exp(limit_log):.4f}")
print(f"weak-field formula at example: {weak_width(f_example)*mev:.5f} meV")
for kv in (1.5, 2.0, 3.0, 4.0):
    print(f"width at {kv:.1f} kV/cm: "
          f"{width_mev(mu, eps_static, kv*1e5):.3e} meV")
print(f"{well_nm:.0f} nm well, zero-field binding: {-well_zero*mev:.2f} meV")
print(f"{well_nm:.0f} nm well, width at example field: "
      f"{width(well_results[0])*mev:.2f} meV")
print(f"width ratio, finite well to ideal 2D: "
      f"{width(well_results[0])/width(main_energy):.1f}")
print(f"width, reduced mass -10%/+10%: {light:.4f} / {heavy:.4f} meV")
print(f"width with permittivity {eps_high}: {high_screen:.2e} meV")
print(f"kT at {temperature:.0f} K: {const.k*temperature/e*1e3:.3f} meV; "
      f"at 300 K: {const.k*300/e*1e3:.2f} meV")
print(f"phonon broadening at {temperature:.0f} K "
      f"({phonon_ueV_per_K:.0f} ueV/K, rough): "
      f"{phonon_ueV_per_K*temperature/1e3:.3f} meV")
print(f"interband tunnelling exponent (gap {gap_eV} eV): {zener:.0f}")
print(f"field over rough breakdown field ({breakdown_si/1e8:.1f} MV/cm): "
      f"{field_si/breakdown_si:.4f}")
print(f"density of one exciton per a^2: {1e-4/a_si**2:.2e} cm^-2")
print("ALL CHECKS PASSED")
```

It prints:

```
electron, hole mass (rough): 0.067, 0.11 m0
reduced mass: 0.04164 m0; permittivity: 12.9
length a: 16.394 nm; energy Eh: 6.8087 meV
field unit Eh/(e a): 4.1531 kV/cm
field: 2.50 kV/cm; scaled f: 0.60196
ideal 2D binding at zero field: 13.617 meV
resonance E_R: -2.03405078 Eh
width Gamma: 0.00301450 Eh
Stark shift: -0.2318 meV
width: 0.02052 meV
lifetime hbar/Gamma: 32.069 ps
angle scan, N=40, theta in rad, energies in Eh:
 theta 0.400: E_R -2.034050782, Gamma 0.003014499
 theta 0.475: E_R -2.034050782, Gamma 0.003014499
 theta 0.550: E_R -2.034050782, Gamma 0.003014499
 theta 0.625: E_R -2.034050782, Gamma 0.003014499
 theta 0.700: E_R -2.034050782, Gamma 0.003014499
 theta 0.050: E_R -2.033987, Gamma 0.003107
 theta 1.200: E_R -2.091361, Gamma -0.797708
spread over plateau angles, N=12: 4.1e-06 Eh
spread over plateau angles, N=20: 4.9e-09 Eh
spread over plateau angles, N=40: 3.3e-15 Eh
error at theta=0.70, 14 u by 28 v functions: 6.9e-07 Eh
error at theta=0.70, 28 u by 28 v functions: 1.3e-11 Eh
basis scan at theta=0.55 rad, energies in Eh:
 N=6, size 36: E_R -2.03417938, Gamma 0.00322492, |dE/dtheta| 2.6e-03
 N=10, size 100: E_R -2.03405048, Gamma 0.00301290, |dE/dtheta| 2.1e-05
 N=16, size 256: E_R -2.03405078, Gamma 0.00301450, |dE/dtheta| 2.9e-08
 N=24, size 576: E_R -2.03405078, Gamma 0.00301450, |dE/dtheta| 1.0e-11
 N=32, size 1024: E_R -2.03405078, Gamma 0.00301450, |dE/dtheta| 7.3e-15
 N=40, size 1600: E_R -2.03405078, Gamma 0.00301450, |dE/dtheta| 9.7e-16
real-axis E_R: -2.03405079 Eh
real-axis Gamma: 0.00301448 Eh
f=1.2: Gamma 0.10967 Eh, survival rate 0.10805 Eh/hbar
Stark coefficient: -0.082086; -21/256 = -0.082031 (scaled)
weak-field width ratio extrapolated to f=0: 0.9729
weak-field formula at example: 0.03181 meV
width at 1.5 kV/cm: 8.881e-05 meV
width at 2.0 kV/cm: 2.802e-03 meV
width at 3.0 kV/cm: 7.282e-02 meV
width at 4.0 kV/cm: 3.230e-01 meV
5 nm well, zero-field binding: 10.08 meV
5 nm well, width at example field: 0.31 meV
width ratio, finite well to ideal 2D: 15.3
width, reduced mass -10%/+10%: 0.0779 / 0.0043 meV
width with permittivity 10.9: 1.34e-04 meV
kT at 10 K: 0.862 meV; at 300 K: 25.85 meV
phonon broadening at 10 K (5 ueV/K, rough): 0.050 meV
interband tunnelling exponent (gap 1.5 eV): 8533
field over rough breakdown field (0.4 MV/cm): 0.0063
density of one exciton per a^2: 3.72e+11 cm^-2
ALL CHECKS PASSED
```
